# Mean-field island nucleation near a perfectly absorbing step: verification in Python

```python
"""Mean-field nucleation near a perfectly absorbing straight step.

Result under test: if clusters larger than i atoms are stable, the steady
nucleation rate J vanishes as x**(i+1), x being the distance from the step
and the capture coefficients being independent of x.
n: adatom density; k_s: capture coefficient of a cluster of s atoms;
gamma_s: its decay rate; F: deposition flux; D: adatom diffusion coefficient;
L: terrace width. Lattice densities are per site, and D = hop * spacing**2,
where hop is the hopping rate to each one of four neighbours.
"""
import math
import numpy as np
from mpmath import mp
from scipy import constants, sparse
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse.linalg import spsolve


def second_difference(size):
    """Positive hopping matrix with absorbing sites beyond both ends."""
    return 2*np.eye(size) - np.eye(size, k=1) - np.eye(size, k=-1)


def ladder(n, k, gamma):
    """Steady cluster populations solved directly from their balances.

    k[s-1] belongs to size s; gamma[s-2] belongs to size s >= 2.
    Returns the nucleation flux and the net adatom consumption.
    """
    n = np.asarray(n, dtype=float)
    i = len(k)
    if i == 1:
        return k[0]*n**2, 2*k[0]*n**2
    matrix = np.zeros((n.size, i-1, i-1))
    source = np.zeros((n.size, i-1, 1))
    source[:, 0, 0] = k[0]*n**2
    for j in range(i-1):
        matrix[:, j, j] = gamma[j] + k[j+1]*n
        if j > 0:
            matrix[:, j, j-1] = -k[j]*n
        if j < i-2:
            matrix[:, j, j+1] = -gamma[j+1]
    pop = np.linalg.solve(matrix, source)[:, :, 0]
    flux = k[-1]*n*pop[:, -1]
    used = 2*k[0]*n**2 - 2*gamma[0]*pop[:, 0]
    for j in range(i-1):
        used = used + k[j+1]*n*pop[:, j]
        if j > 0:
            used = used - gamma[j]*pop[:, j]
    return flux, used


def precise_consumption(n, k, gamma):
    """Net adatom consumption with 50 digits, safe against cancellation."""
    with mp.workdps(50):
        n = mp.mpf(float(n))
        k = [mp.mpf(float(value)) for value in k]
        gamma = [mp.mpf(float(value)) for value in gamma]
        i = len(k)
        used = 2*k[0]*n**2
        if i > 1:
            matrix = mp.matrix(i-1, i-1)
            source = mp.matrix(i-1, 1)
            source[0] = k[0]*n**2
            for j in range(i-1):
                matrix[j, j] = gamma[j] + k[j+1]*n
                if j > 0:
                    matrix[j, j-1] = -k[j]*n
                if j < i-2:
                    matrix[j, j+1] = -gamma[j+1]
            pop = mp.lu_solve(matrix, source)
            used -= 2*gamma[0]*pop[0]
            for j in range(i-1):
                used += k[j+1]*n*pop[j]
                if j > 0:
                    used -= gamma[j]*pop[j]
        return float(used)


# Cluster ladder: direct populations against the closed sum and its limit.
for i in (1, 2, 3, 4):
    k = 500*(1 + 0.1*np.arange(1, i+1))
    gamma = 50*(1 + 0.2*np.arange(i-1))
    density = np.array([1e-6, 1e-3, 0.03, 0.2])
    flux, used = ladder(density, k, gamma)
    Q = [1.0]
    for s in range(1, i):
        Q.append(Q[-1]*k[s-1]/gamma[s-1])
    inverse = sum(1/(k[s-1]*Q[s-1]*density**(s+1))
                  for s in range(1, i+1))
    assert np.allclose(flux, 1/inverse, rtol=1e-8, atol=0)
    precise = np.array([precise_consumption(value, k, gamma)
                        for value in density])
    assert np.allclose(precise, (i+1)*flux, rtol=1e-6, atol=0)
    # Double precision resolves the net value only above the rounding level.
    assert np.allclose(used[1:], (i+1)*flux[1:], rtol=1e-6, atol=0)
    gross = 2*k[0]*density[0]**2
    assert abs(used[0]-precise[0]) < 1e-13*gross
    limit = k[-1]*Q[-1]*density[0]**(i+1)
    assert abs(flux[0]/limit - 1) < 1e-3

# Profile with uniform island capture, in units F = D = L = 1.
intervals = 400
step = 1/intervals
grid = step*np.arange(1, intervals)
laplace = second_difference(intervals-1)/step**2
screen = 0.15
numeric = np.linalg.solve(
    laplace + np.eye(intervals-1)/screen**2, np.ones(intervals-1))
formula = screen**2*(1 - np.cosh((0.5-grid)/screen)
                     / np.cosh(0.5/screen))
assert np.max(abs(numeric-formula))/formula.max() < 1e-3
edge_slope = (4*numeric[0] - numeric[1])/(2*step)
assert abs(edge_slope/(screen*np.tanh(0.5/screen)) - 1) < 2e-3

# Nonlinear profile with adatom loss to nucleation; exponent is measured.
edge_exponents = []
for i in (1, 2, 3):
    k = 500*(1 + 0.1*np.arange(1, i+1))
    gamma = 50*(1 + 0.2*np.arange(i-1))
    n = grid*(1-grid)/2
    for iteration in range(60):
        flux, used = ladder(n, k, gamma)
        shift = 1e-5*n
        derivative = (ladder(n+shift, k, gamma)[1]
                      - ladder(n-shift, k, gamma)[1])/(2*shift)
        residual = laplace@n + used - 1
        change = np.linalg.solve(laplace + np.diag(derivative), residual)
        n = n - change
        assert np.all(n > 0)
        if np.max(abs(change))/n.max() < 1e-10:
            break
    else:
        raise AssertionError("nonlinear profile did not converge")
    flux = ladder(n, k, gamma)[0]
    exponent = np.log(flux[1]/flux[0])/np.log(2)
    edge_exponents.append(exponent)
    # Finite grid distance leaves a correction of a few hundredths.
    assert abs(exponent-(i+1)) < 0.08
    if i == 3:
        centre = n[len(n)//2]
        pair = ladder(centre*np.array([0.999, 1.001]), k, gamma)[0]
        centre_exponent = np.log(pair[1]/pair[0])/np.log(1.001/0.999)
        assert centre_exponent < 3.8

# Integrated share close to one step for the parabolic adatom profile.
for i in (1, 2, 3):
    def weight(u, power=i+1):
        return (u*(1-u))**power
    small = 1e-3
    near = quad(weight, 0, small, epsabs=0, epsrel=1e-9)[0]
    total = quad(weight, 0, 1, epsabs=0, epsrel=1e-9)[0]
    law = (math.factorial(2*i+3)*small**(i+2)
           / ((i+2)*math.factorial(i+1)**2))
    assert abs(near/total/law - 1) < 0.01


def pair_nucleation(width, hop, deposit):
    """Dilute two-atom problem in two dimensions; contact is one site.

    Returns adatom density and contact flux of ordered atom pairs.
    """
    size = width-1
    site = np.arange(1, width)
    n = np.linalg.solve(hop*second_difference(size),
                        np.full(size, deposit))
    modes = np.sqrt(2/width)*np.sin(np.pi*np.outer(site, site)/width)
    value = 2 - 2*np.cos(np.pi*site/width)
    joint = value[:, None] + value[None, :]
    kernel = 1/np.sqrt(joint*(joint+8))
    product = modes[:, None, :]*modes[None, :, :]
    green = ((product@kernel)*product).sum(axis=-1)/hop
    return n, np.linalg.solve(green, n**2)


# Check the pair Green function by a direct solution on a finite strip.
width, reach = 8, 25
size, length = width-1, 2*reach+1
n_small, green_flux = pair_nucleation(width, 1.0, 1.0)
T = sparse.csr_matrix(second_difference(size))
along = second_difference(length)
along[0, 0] = along[-1, -1] = 1
eye_x = sparse.eye(size)
eye_y = sparse.eye(length)
operator = (sparse.kron(sparse.kron(T, eye_x), eye_y)
            + sparse.kron(sparse.kron(eye_x, T), eye_y)
            + sparse.kron(sparse.eye(size**2), 2*along)).tocsr()
source = np.repeat((n_small[:, None]+n_small[None, :]).ravel(), length)
contact = np.array([(j*size+j)*length+reach for j in range(size)])
free = np.setdiff1d(np.arange(source.size), contact)
pair_density = spsolve(operator[free][:, free].tocsc(), source[free])
direct_flux = source[contact] - operator[contact][:, free]@pair_density
assert np.allclose(direct_flux, green_flux, rtol=1e-6, atol=0)

# Example inputs: rough values in the regime of iron on Fe(001).
spacing = 0.29          # nm
barrier = 0.45          # eV
attempt = 1e12          # 1/s
temperature = 300.0     # K
deposit = 1e-3          # monolayer/s
width = 40              # lattice spacings
bond = 0.50             # eV, assumed for sizing
dimer_barrier = 0.65    # eV, assumed for sizing
edge_barrier = 0.05     # eV, assumed for sizing

thermal = constants.k*temperature/constants.e
hop = attempt*np.exp(-barrier/thermal)
site = np.arange(1, width)
middle = width//2 - 1
terrace = width*spacing
n, ordered_flux = pair_nucleation(width, hop, deposit)
assert np.allclose(n, deposit*site*(width-site)/(2*hop), rtol=1e-9, atol=0)
assert np.all(ordered_flux > 0)
capture = ordered_flux/(2*hop*n**2)
sigma = capture[middle]
mean_rate = sigma*hop*n**2
pair_rate = ordered_flux/2
fit = slice(1, 8)
pair_exponent = np.polyfit(np.log(n[fit]), np.log(pair_rate[fit]), 1)[0]
# Correlations may shift the finite-distance exponent, but not by a half.
assert abs(pair_exponent-2) < 0.5
impingement = 2*deposit*n/ordered_flux

# Extra barrier at the far, descending edge.
slow = np.exp(-edge_barrier/thermal)
ell = 1/slow - 1
edge_matrix = second_difference(width-1)
edge_matrix[-1, -1] = 1 + slow
n_edge = np.linalg.solve(hop*edge_matrix, np.full(width-1, deposit))
n_formula = deposit/(2*hop)*(
    site*width*(width+2*ell)/(width+ell) - site**2)
# The continuum edge condition differs by order one lattice spacing.
assert np.max(abs(n_edge-n_formula))/n_edge.max() < 0.02
edge_floor = (n_edge[-1]/n_edge.max())**2
slope_gain = n_edge[0]/n[0]

# Mobile dimers: either reach a step or capture a third atom.
# Sigma is held at its mid-terrace value for two mobile adatoms. A slow dimer
# near a step has a larger capture number, which raises the trimer rate there
# and lowers the exponent well below 2.
dimer_hop = attempt*np.exp(-dimer_barrier/thermal)
third_capture = sigma*hop*n
dimers = np.linalg.solve(
    dimer_hop*second_difference(width-1)+np.diag(third_capture), mean_rate)
trimer_rate = third_capture*dimers
survival = trimer_rate/mean_rate
mobile_exponent = (np.log(trimer_rate[1]/trimer_rate[0])
                   / np.log(n[1]/n[0]))
assert abs(mobile_exponent-2) < 0.1
dissociation = attempt*np.exp(-(barrier+bond)/thermal)
released = np.exp(-2*bond/thermal)
first_coverage = deposit/(width*mean_rate.sum())
settling_coverage = deposit*width**2/(np.pi**2*hop)

print(f"lattice spacing: {spacing:.2f} nm")
print(f"hop barrier: {barrier:.2f} eV")
print(f"attempt rate: {attempt:.1e} 1/s")
print(f"temperature: {temperature:.0f} K; kT: {thermal:.5f} eV")
print(f"flux: {deposit:.1e} monolayer/s")
print(f"terrace width: {width} sites = {terrace:.2f} nm")
print(f"hop rate per neighbour: {hop:.4e} 1/s")
print(f"diffusion coefficient: {hop*spacing**2:.4e} nm^2/s")
print(f"adatom density at centre: {n[middle]:.4e} per site")
print(f"adatom density at first site: {n[0]:.4e} per site")
print(f"edge density slope: {deposit*width/(2*hop):.4e} per site per spacing")
print(f"capture number at centre, i=1: {sigma:.4f} (no unit)")
print(f"mean-field rate at centre: {mean_rate[middle]/spacing**2:.4e} "
      "nm^-2 s^-1")
print(f"mean-field rate at first site: {mean_rate[0]/spacing**2:.4e} "
      "nm^-2 s^-1")
for i, exponent in zip((1, 2, 3), edge_exponents):
    print(f"nonlinear test, i={i}: edge exponent {exponent:.4f} (no unit)")
print(f"nonlinear test, i=3: centre dlnJ/dlnn {centre_exponent:.4f}")
for i in (1, 2, 3):
    power = i+1
    # Capture coefficients are taken as independent of position. For i >= 2
    # those of immobile clusters rise near a step, which shortens the distance.
    u_tenth = brentq(lambda u: (4*u*(1-u))**power-0.1, 0, 0.5)
    distance = u_tenth*terrace
    u_nm = 1/terrace
    relative = (4*u_nm*(1-u_nm))**power
    leading = (4*u_nm)**power
    total = quad(lambda u: (u*(1-u))**power, 0, 1, epsabs=0)[0]
    share = quad(lambda u: (u*(1-u))**power, 0, u_nm, epsabs=0)[0]/total
    print(f"i={i}: rate is 0.1 of centre at {distance:.3f} nm "
          f"= {10*distance:.2f} angstrom")
    print(f"i={i}: rate at 1 nm / centre: {relative:.5f}")
    print(f"i={i}: leading power at 1 nm / centre: {leading:.5f}")
    print(f"i={i}: share within 1 nm of one step: {100*share:.4f} %")
print(f"pair theory: dln(rate)/dln(n), sites 2-8: {pair_exponent:.4f}")
print(f"pair capture number at site 1: {capture[0]:.4f}")
print(f"pair capture number at site 2: {capture[1]:.4f}")
print(f"pair capture number at site 8: {capture[7]:.4f}")
print(f"direct impingement share, site 1: {100*impingement[0]:.3f} %")
print(f"direct impingement share, centre: {100*impingement[middle]:.3f} %")
print(f"assumed extra edge barrier: {edge_barrier:.2f} eV")
print(f"edge extrapolation length: {ell*spacing:.3f} nm")
print(f"descending-edge mean-field rate / maximum, i=1, constant sigma: {edge_floor:.4f}")
print(f"first-site density gain from edge barrier: {slope_gain:.4f}")
print(f"assumed bond energy: {bond:.2f} eV")
print(f"rate of one bond-breaking hop of a dimer: {dissociation:.3e} 1/s")
print(f"third-atom capture rate, constant sigma, site 1: {third_capture[0]:.3e} 1/s")
print(f"third-atom capture rate, constant sigma, centre: {third_capture[middle]:.3e} 1/s")
print(f"assumed dimer hop barrier: {dimer_barrier:.2f} eV")
print(f"dimer hop rate per neighbour: {dimer_hop:.3e} 1/s")
print(f"mobile-dimer trimer/dimer formation, constant sigma, site 1: {survival[0]:.4f}")
print(f"mobile-dimer trimer/dimer formation, constant sigma, centre: {survival[middle]:.4f}")
print(f"mobile-dimer dln(trimer rate)/dln(n), constant sigma: {mobile_exponent:.4f}")
print(f"step-release density / first-site density: {released/n[0]:.3e}")
print(f"coverage for one nucleus per L by L: {first_coverage:.4f} monolayer")
print(f"coverage during profile settling: {settling_coverage:.3e} monolayer")
print("every check passed")
```

Running it gives:

```
lattice spacing: 0.29 nm
hop barrier: 0.45 eV
attempt rate: 1.0e+12 1/s
temperature: 300 K; kT: 0.02585 eV
flux: 1.0e-03 monolayer/s
terrace width: 40 sites = 11.60 nm
hop rate per neighbour: 2.7563e+04 1/s
diffusion coefficient: 2.3181e+03 nm^2/s
adatom density at centre: 7.2560e-06 per site
adatom density at first site: 7.0746e-07 per site
edge density slope: 7.2560e-07 per site per spacing
capture number at centre, i=1: 1.3564 (no unit)
mean-field rate at centre: 2.3405e-05 nm^-2 s^-1
mean-field rate at first site: 2.2249e-07 nm^-2 s^-1
nonlinear test, i=1: edge exponent 1.9818 (no unit)
nonlinear test, i=2: edge exponent 2.9676 (no unit)
nonlinear test, i=3: edge exponent 3.9631 (no unit)
nonlinear test, i=3: centre dlnJ/dlnn 3.3855
i=1: rate is 0.1 of centre at 1.004 nm = 10.04 angstrom
i=1: rate at 1 nm / centre: 0.09929
i=1: leading power at 1 nm / centre: 0.11891
i=1: share within 1 nm of one step: 0.5607 %
i=2: rate is 0.1 of centre at 1.554 nm = 15.54 angstrom
i=2: rate at 1 nm / centre: 0.03129
i=2: leading power at 1 nm / centre: 0.04100
i=2: share within 1 nm of one step: 0.1561 %
i=3: rate is 0.1 of centre at 1.963 nm = 19.63 angstrom
i=3: rate at 1 nm / centre: 0.00986
i=3: leading power at 1 nm / centre: 0.01414
i=3: share within 1 nm of one step: 0.0446 %
pair theory: dln(rate)/dln(n), sites 2-8: 2.0499
pair capture number at site 1: 1.2467
pair capture number at site 2: 1.2715
pair capture number at site 8: 1.3509
direct impingement share, site 1: 4.113 %
direct impingement share, centre: 0.369 %
assumed extra edge barrier: 0.05 eV
edge extrapolation length: 1.716 nm
descending-edge mean-field rate / maximum, i=1, constant sigma: 0.2152
first-site density gain from edge barrier: 1.1289
assumed bond energy: 0.50 eV
rate of one bond-breaking hop of a dimer: 1.098e-04 1/s
third-atom capture rate, constant sigma, site 1: 2.645e-02 1/s
third-atom capture rate, constant sigma, centre: 2.713e-01 1/s
assumed dimer hop barrier: 0.65 eV
dimer hop rate per neighbour: 1.204e+01 1/s
mobile-dimer trimer/dimer formation, constant sigma, site 1: 0.6075
mobile-dimer trimer/dimer formation, constant sigma, centre: 0.7824
mobile-dimer dln(trimer rate)/dln(n), constant sigma: 2.0379
step-release density / first-site density: 2.244e-11
coverage for one nucleus per L by L: 0.5954 monolayer
coverage during profile settling: 5.881e-06 monolayer
every check passed
```
